# Radiative Decay and Classical Damping of a Harmonically Trapped Electron: test program

```python
"""Radiative decay of an electron in a 3D isotropic harmonic trap.

Result under test: the first excited level decays at the rate
    Gamma = e^2 omega^2 / (6 pi eps0 m c^3),
equal to the classical damping rate of the energy.
Symbols: e, m = electron charge magnitude and mass; omega = trap angular
frequency; a = sqrt(hbar/(m omega)) = oscillator length; k = omega/c.
"""
import numpy as np
import sympy as sp
from scipy.linalg import eigh
from scipy.constants import e, m_e, c, hbar, epsilon_0, pi

omega = 1.0e15
k = omega / c
a = np.sqrt(hbar / (m_e * omega))
dipole = e * a / np.sqrt(2)
gamma_quantum = omega**3 * dipole**2 / (3 * pi * epsilon_0 * hbar * c**3)
gamma_formula = e**2 * omega**2 / (6 * pi * epsilon_0 * m_e * c**3)

# Trap states from a 3D sinc-function grid; lengths in a, energies in hbar*omega.
n_grid, h = 11, 0.75
idx = np.arange(n_grid)
x = (idx - n_grid // 2) * h
diff = idx[:, None] - idx[None, :]
safe = np.where(diff == 0, 1, diff)
kinetic = np.where(diff == 0, pi**2 / 6, (-1.0)**np.abs(diff) / safe**2) / h**2
h1 = kinetic + np.diag(x**2 / 2)
one = np.eye(n_grid)
h3 = (np.kron(np.kron(h1, one), one) + np.kron(np.kron(one, h1), one)
      + np.kron(np.kron(one, one), h1))
levels, states = eigh(h3, subset_by_index=[0, 3])
coords = np.array([q.ravel() for q in np.meshgrid(x, x, x, indexing="ij")])
r01 = (coords * states[:, 0]) @ states[:, 1:]
gram = r01.T @ r01
assert np.allclose(levels, [1.5, 2.5, 2.5, 2.5], atol=2e-3)
# A multiple of the identity means equal strength for every superposition.
assert np.allclose(gram, 0.5 * np.eye(3), atol=2e-3)
strength = np.trace(gram) / 3

# Explicit sum over the modes of a periodic box, in a thin frequency shell.
n_mid, half_width = 60, 2
box = 2 * pi * n_mid / k
ints = np.arange(-62, 63)
nx, ny, nz = np.meshgrid(ints, ints, ints, indexing="ij")
n2 = nx**2 + ny**2 + nz**2
shell = (n2 >= (n_mid - half_width)**2) & (n2 < (n_mid + half_width)**2)
nvec = np.stack([nx[shell], ny[shell], nz[shell]], axis=1).astype(float)
nlen = np.linalg.norm(nvec, axis=1)
khat = nvec / nlen[:, None]
pol1 = np.cross(khat, np.array([0.30, 0.50, 0.81]))
pol1 /= np.linalg.norm(pol1, axis=1)[:, None]
pol2 = np.cross(khat, pol1)
d_vec = e * a * r01[:, 0]
omega_modes = 2 * pi * c * nlen / box
coupling2 = (((pol1 @ d_vec)**2 + (pol2 @ d_vec)**2)
             * hbar * omega_modes / (2 * epsilon_0 * box**3))
shell_width = 2 * half_width * 2 * pi * c / box
gamma_modes = 2 * pi / hbar**2 * coupling2.sum() / shell_width
# Finite shell thickness and lattice counting leave errors below one percent.
assert abs(gamma_modes / gamma_formula - 1) < 0.01

# Golden rule against exact evolution into closely spaced levels (hbar = 1).
spacing, g = 0.005, 0.004
band = np.arange(-600, 601) * spacing
ham = np.diag(np.concatenate([[0.0], band]))
ham[0, 1:] = ham[1:, 0] = g
energies, vectors = eigh(ham)
weights = vectors[0]**2
times = np.array([50.0, 100.0, 150.0])
survival = np.abs(np.exp(-1j * np.outer(times, energies)) @ weights)**2
golden = 2 * pi * g**2 / spacing
exact_rate = np.log(survival[0] / survival[2]) / (times[2] - times[0])
# The finite band width shifts the rate by a few parts in a thousand.
assert abs(exact_rate / golden - 1) < 0.01
assert np.allclose(survival, np.exp(-golden * times), atol=0.01)

# Classical power from complete dipole fields; c = mu0 = omega = d0 = 1.
X, Y, Z = sp.symbols("X Y Z", real=True)
R = sp.sqrt(X**2 + Y**2 + Z**2)
Az = -sp.I * sp.exp(sp.I * R) / (4 * sp.pi * R)
B = [sp.diff(Az, Y), -sp.diff(Az, X), sp.Integer(0)]
E = [sp.I * (sp.diff(B[2], Y) - sp.diff(B[1], Z)),
     sp.I * (sp.diff(B[0], Z) - sp.diff(B[2], X)),
     sp.I * (sp.diff(B[1], X) - sp.diff(B[0], Y))]
fields = sp.lambdify((X, Y, Z), E + B, "numpy")
mu, w_mu = np.polynomial.legendre.leggauss(12)
powers = []
for radius in (2.0, 20.0):
    total = 0.0
    for u, w in zip(mu, w_mu):
        n = np.array([np.sqrt(1 - u**2), 0.0, u])
        f = np.array(fields(*(radius * n)), dtype=complex)
        flux = 0.5 * np.real(np.cross(f[:3], np.conj(f[3:]))) @ n
        total += 2 * pi * radius**2 * w * flux
    powers.append(total)
assert np.allclose(powers, 1 / (12 * pi), rtol=1e-8)
power_coefficient = powers[1] / 0.5  # cycle average of squared acceleration is 1/2

# Energy loss rate for a general elliptical orbit.
r0 = a * np.array([1.3, -0.4, 0.7])
v0 = a * omega * np.array([0.2, 0.9, -0.5])
phase = 2 * pi * np.arange(64) / 64
orbit = np.outer(np.cos(phase), r0) + np.outer(np.sin(phase), v0 / omega)
accel2 = np.mean(np.sum((-omega**2 * orbit)**2, axis=1))
energy = 0.5 * m_e * (v0 @ v0 + omega**2 * (r0 @ r0))
gamma_classical = power_coefficient * e**2 * accel2 / (epsilon_0 * c**3 * energy)
assert abs(gamma_classical / gamma_formula - 1) < 1e-8
assert abs(gamma_quantum / gamma_classical - 1) < 1e-8

# Rate with the full plane wave in the p.A coupling, at a large value of k*a.
ka_test = 0.5
t, wt = np.polynomial.hermite.hermgauss(16)
pts = np.array([q.ravel() for q in np.meshgrid(t, t, t, indexing="ij")])
wts = np.einsum("i,j,k->ijk", wt, wt, wt).ravel() / pi**1.5
full = dip = 0.0
for u, w in zip(mu, w_mu):
    s = np.sqrt(1 - u**2)
    wave = np.exp(-1j * ka_test * (np.array([s, 0.0, u]) @ pts))
    for pol in (np.array([u, 0.0, -s]), np.array([0.0, 1.0, 0.0])):
        gradient = np.sqrt(2) * (pol[2] - pts[2] * (pol @ pts))
        full += w * abs(np.sum(wts * wave * gradient))**2
        dip += w * abs(np.sum(wts * gradient))**2
retardation = full / dip
assert abs(retardation - np.exp(-ka_test**2 / 2)) < 1e-8
assert abs((k * a)**2 / (hbar * omega / (m_e * c**2)) - 1) < 1e-10

# Gaussian formula with charge in statC, mass in g and speed in cm/s.
e_g, m_g, c_g = e * c * 10, m_e * 1e3, c * 1e2
gamma_gauss = 2 * e_g**2 * omega**2 / (3 * m_g * c_g**3)
assert abs(gamma_gauss / gamma_formula - 1) < 1e-6

print(f"Trap angular frequency omega = {omega:.3e} rad/s")
print(f"Electron charge magnitude e = {e:.6e} C")
print(f"Electron mass m = {m_e:.6e} kg")
print(f"Speed of light c = {c:.6e} m/s")
print(f"Reduced Planck constant hbar = {hbar:.6e} J s")
print(f"Vacuum permittivity eps0 = {epsilon_0:.6e} F/m")
print(f"Photon energy hbar*omega = {hbar*omega:.4e} J")
print(f"Photon energy hbar*omega = {hbar*omega/e:.4f} eV")
print(f"Photon wavelength = {2*pi/k*1e6:.4f} micrometre")
print(f"Oscillator length a = {a*1e9:.4f} nm")
print(f"Position matrix element a/sqrt(2) = {a/np.sqrt(2)*1e9:.4f} nm")
print(f"Transition dipole magnitude = {dipole:.4e} C m")
print(f"Quantum decay rate Gamma = {gamma_quantum:.5e} 1/s")
print(f"Classical energy damping rate, orbit = {gamma_classical:.5e} 1/s")
print(f"Gaussian formula = {gamma_gauss:.5e} 1/s")
print(f"Lifetime 1/Gamma = {1e9/gamma_quantum:.2f} ns")
print(f"Ratio omega/Gamma = {omega/gamma_quantum:.4e} (no unit)")
print(f"Mean power early in the exponential decay, Gamma*hbar*omega = {gamma_quantum*hbar*omega:.4e} W")
print(f"k*a = {k*a:.4e} (no unit)")
print(f"(k*a)^2 = hbar*omega/(m c^2) = {(k*a)**2:.4e} (no unit)")
print(f"Retardation reduction of rate = {-np.expm1(-(k*a)**2/2):.4e} (fraction)")
print("Grid energies = " + ", ".join(f"{v:.5f}" for v in levels) + " hbar*omega")
print(f"Grid dipole strength, mean = {strength:.5f} a^2")
print(f"Grid dipole products, largest error = {np.max(abs(gram-np.eye(3)/2)):.1e} a^2")
print(f"Number of box wave vectors in shell = {len(nvec)}")
print(f"Box mode-sum rate / formula = {gamma_modes/gamma_formula:.5f} (no unit)")
print(f"Exact-evolution rate / golden rule = {exact_rate/golden:.5f} (no unit)")
print(f"Dipole power, radius 2/k, over 1/(12 pi) = {powers[0]*12*pi:.8f} (no unit)")
print(f"Dipole power, radius 20/k, over 1/(12 pi) = {powers[1]*12*pi:.8f} (no unit)")
print(f"Retardation test, k*a = {ka_test:.2f}: rate ratio = {retardation:.6f} (no unit)")
print(f"Retardation test, exp(-(k*a)^2/2) = {np.exp(-ka_test**2/2):.6f} (no unit)")
print("verified")
```

Running it gives:

```
Trap angular frequency omega = 1.000e+15 rad/s
Electron charge magnitude e = 1.602177e-19 C
Electron mass m = 9.109384e-31 kg
Speed of light c = 2.997925e+08 m/s
Reduced Planck constant hbar = 1.054572e-34 J s
Vacuum permittivity eps0 = 8.854188e-12 F/m
Photon energy hbar*omega = 1.0546e-19 J
Photon energy hbar*omega = 0.6582 eV
Photon wavelength = 1.8837 micrometre
Oscillator length a = 0.3402 nm
Position matrix element a/sqrt(2) = 0.2406 nm
Transition dipole magnitude = 3.8547e-29 C m
Quantum decay rate Gamma = 6.26642e+06 1/s
Classical energy damping rate, orbit = 6.26642e+06 1/s
Gaussian formula = 6.26642e+06 1/s
Lifetime 1/Gamma = 159.58 ns
Ratio omega/Gamma = 1.5958e+08 (no unit)
Mean power early in the exponential decay, Gamma*hbar*omega = 6.6084e-13 W
k*a = 1.1349e-03 (no unit)
(k*a)^2 = hbar*omega/(m c^2) = 1.2881e-06 (no unit)
Retardation reduction of rate = 6.4404e-07 (fraction)
Grid energies = 1.50000, 2.50000, 2.50000, 2.50000 hbar*omega
Grid dipole strength, mean = 0.50000 a^2
Grid dipole products, largest error = 2.4e-06 a^2
Number of box wave vectors in shell = 181240
Box mode-sum rate / formula = 1.00202 (no unit)
Exact-evolution rate / golden rule = 1.00214 (no unit)
Dipole power, radius 2/k, over 1/(12 pi) = 1.00000000 (no unit)
Dipole power, radius 20/k, over 1/(12 pi) = 1.00000000 (no unit)
Retardation test, k*a = 0.50: rate ratio = 0.882497 (no unit)
Retardation test, exp(-(k*a)^2/2) = 0.882497 (no unit)
verified
```
